# Uniform rear recombination as an assumption of the finite-base diode

## The result and its premises

Consider the n-type base of a p-n junction. The coordinate $x$ runs from the edge of the depletion region at $x=0$ to the rear surface at $x=W$, and $y$ runs along the surface. The base is uniformly doped, nondegenerate, free of electric field and in low injection. Holes have the diffusion coefficient $D$, the lifetime $\tau$ and the diffusion length $L=\sqrt{D\tau}$. The state is steady, and there is no illumination.

Let $u$ be the excess hole density and $p_0$ the equilibrium hole density. A forward bias $V>0$ fixes the excess at the depletion edge,

$$u(0)=u_0=p_0\left(e^{qV/k_BT}-1\right),$$

with $q>0$ the elementary charge. Current density is counted positive along $+x$. The hole current injected into the base is $J=J_0(e^{qV/k_BT}-1)$, so $J_0$ denotes the contribution of the base to the saturation current density.

At the rear, recombination is described by a velocity $S$:

$$-D\,u'(W)=S\,u(W).$$

The solution of $Du''=u/\tau$ with these two boundary conditions gives

$$J_0=\frac{qDp_0}{L}\,\frac{s\cosh(W/L)+\sinh(W/L)}{s\sinh(W/L)+\cosh(W/L)},\qquad s=\frac{SL}{D}.$$

At $S=D/L$ the fraction equals 1 and $J_0$ does not depend on $W$. Without bulk recombination, $L\to\infty$, the result becomes $J_0=qp_0/(W/D+1/S)$.

The assumption examined here is that **$S$ has the same value everywhere on the rear surface**. All other premises are kept.

## A form that isolates the rear surface

Write $b_0=u(W)$ for the rear density. The solution of the diffusion equation with given end values is

$$u(x)=\frac{u_0\sinh[(W-x)/L]+b_0\sinh(x/L)}{\sinh(W/L)}.$$

Define two velocities,

$$G_0=\frac DL\coth\frac WL,\qquad B=\frac{D}{L\sinh(W/L)}.$$

Differentiation at the two ends gives the particle flux entering at the front and the flux reaching the rear:

$$-Du'(0)=G_0u_0-Bb_0,\qquad -Du'(W)=Bu_0-G_0b_0.$$

Setting the second flux equal to $Sb_0$ yields $b_0=Bu_0/(S+G_0)$. The first flux then gives

$$\frac{J_0}{qp_0}=v(S)=G_0-\frac{B^2}{S+G_0}.$$

This is the same result as before, because $G_0^2-B^2=D^2/L^2$. The velocity $v$ measures the total recombination of the base as seen from the junction. Its slope is

$$\frac{dv}{dS}=\left(\frac{B}{S+G_0}\right)^2=\frac{1}{[\cosh(W/L)+s\sinh(W/L)]^2},$$

which is the square of the density ratio $b_0/u_0$.

## Where uniformity enters

Now let $S$ depend on $y$ with period $\Lambda$, while the depletion edge keeps the uniform density $u_0$. The density obeys

$$D\left(\frac{\partial^2u}{\partial x^2}+\frac{\partial^2u}{\partial y^2}\right)=\frac u\tau,\qquad -D\left.\frac{\partial u}{\partial x}\right|_{W}=S(y)\,u(W,y).$$

Angle brackets denote the average over one period. Averaging the diffusion equation removes the lateral term, since $\partial u/\partial y$ is periodic. Therefore $\langle u\rangle$ obeys the same one-dimensional equation as before, with the same value $u_0$ at the front. Its rear condition is

$$-D\langle u\rangle'(W)=\langle S\,u(W,y)\rangle=S_{\rm eff}\langle u(W,y)\rangle,\qquad S_{\rm eff}=\frac{\langle S\,u(W,y)\rangle}{\langle u(W,y)\rangle}.$$

The one-dimensional formula thus survives for the average current density if $S$ is replaced by $S_{\rm eff}$. Uniformity enters at one place: it permits $S$ to be taken out of the average $\langle Su\rangle$. When $S$ varies, $S_{\rm eff}$ weights each part of the surface by the local hole density, and that density itself responds to $S$.

## The first correction

Take a sinusoidal variation about the mean $\bar S$,

$$S(y)=\bar S+S_1\cos ky,\qquad k=\frac{2\pi}{\Lambda},\qquad 0\le S_1\le\bar S,$$

so that $S$ is nowhere negative. Expand the rear density as

$$u(W,y)=b_0+b_1\cos ky+b_2\cos 2ky+\dots$$

Here $b_0$ is the average rear density. The harmonics with $m\ge1$ vanish at $x=0$, where the density is uniform. Inside the base they are therefore

$$b_m\frac{\sinh\kappa_mx}{\sinh\kappa_mW}\cos mky,\qquad \kappa_m=\sqrt{\frac1{L^2}+m^2k^2}.$$

The flux of harmonic $m$ toward the rear is $-G_mb_m$, with

$$G_m=D\kappa_m\coth\kappa_mW.$$

Putting the expansion into the rear condition and using $\cos ky\cos mky=\tfrac12[\cos(m+1)ky+\cos(m-1)ky]$, one finds for the mean and the first harmonic

$$Bu_0-G_0b_0=\bar Sb_0+\tfrac12S_1b_1,$$

$$-G_1b_1=\bar Sb_1+S_1b_0+\tfrac12S_1b_2.$$

The amplitude $b_2$ is of second order in $S_1$, so it affects $b_1$ at third order. To first order,

$$\frac{b_1}{b_0}=-\frac{S_1}{\bar S+G_1}.$$

The hole density is lowest where $S$ is highest. The mean recombination flux is $\bar Sb_0+\tfrac12S_1b_1$, and division by $b_0$ gives

$$S_{\rm eff}=\bar S-\delta S,\qquad \delta S=\frac{S_1^2}{2(\bar S+G_1)}.$$

There is no correction linear in $S_1$: to that order the uniform formula holds with the area average $\bar S$. The first correction is quadratic and lowers the recombination. Multiplying $-\delta S$ by the slope $dv/dS$ at $\bar S$ gives the change in saturation current density,

$$\boxed{\;\delta J_0=-\,\frac{qp_0\,S_1^2}{2(\bar S+G_1)\,[\cosh(W/L)+\bar s\sinh(W/L)]^2}\;},\qquad \bar s=\frac{\bar SL}{D}.$$

**Long-period check.** For $\Lambda\to\infty$, $G_1\to G_0$. Each strip of the base then acts as a separate one-dimensional diode, and the average of $v(\bar S+S_1\cos ky)$ to second order is $v(\bar S)+\tfrac14S_1^2v''(\bar S)$. Since $v''=-2B^2/(S+G_0)^3$, this agrees with the boxed result.

**The case $\bar S=D/L$.** Here the uniform formula does not depend on $W$. The correction becomes

$$\delta J_0=-\frac{qp_0S_1^2\,e^{-2W/L}}{2(D/L+G_1)},$$

which does depend on $W$. The independence of base width therefore rests on uniform $S$ as well as on its special value.

**The next term.** Keeping $b_2$ but not $b_3$ gives $b_2=-S_1b_1/[2(\bar S+G_2)]$. This multiplies $\delta S$ by

$$1+\frac{S_1^2}{4(\bar S+G_1)(\bar S+G_2)}$$

to leading order. The expansion is thus controlled by $S_1$ divided by the velocities $\bar S+G_m$, rather than by $S_1/\bar S$. Full modulation, $S_1=\bar S$, is permitted if $\bar S$ is small compared with $G_1$.

## A bound for other patterns

For an even periodic pattern $S=\bar S+\sum_{m\ge1}S_m\cos mky$, each harmonic contributes separately at second order:

$$\delta S=\sum_{m\ge1}\frac{S_m^2}{2(\bar S+G_m)}.$$

The function $z\coth z$ has the derivative $(\sinh2z-2z)/(2\sinh^2z)$, which is positive for $z>0$. Hence $G_m>G_0$ for every $m\ge1$. The variance of the pattern is $\sum S_m^2/2$, so

$$\delta S\le\frac{\langle(S-\bar S)^2\rangle}{\bar S+G_0}.$$

If $S$ stays between 0 and $2\bar S$, its variance is at most $\bar S^2$. Moreover $z\coth z>1$ gives $G_0>D/W$. To second order it follows that

$$\frac{\delta S}{\bar S}<\frac{\bar SW}{D+\bar SW}.$$

This bound contains neither the period nor the bulk lifetime.

## Size in a model cell

Consider a model cell with an assumed base width $W=$ 180 µm and an assumed area-averaged rear recombination velocity $\bar S=$ 10 cm/s. Its base has an assumed hole diffusion coefficient of 10 cm²/s and an assumed lifetime of 1 ms. These give $L=$ 1.00 mm, $G_0=$ 562 cm/s and, for a uniform rear, $v=J_0/(qp_0)=$ 27.3 cm/s.

For the variation take an assumed amplitude $S_1=$ 10 cm/s. The local velocity then swings between zero and twice its mean. The table gives the correction for three assumed periods and for the long-period limit.

| Period $\Lambda$ (mm) | $G_1$ (cm/s) | $\delta S$ (cm/s) | $-\delta J_0/J_0$ (%) |
|---|---|---|---|
| 0.1 | 6280 | 0.00794 | 0.0272 |
| 1 | 780 | 0.0633 | 0.217 |
| 10 | 564 | 0.0871 | 0.298 |
| $\to\infty$ | 562 | 0.0875 | 0.299 |

At the middle period the ripple in the rear hole density is $|b_1|/b_0=$ 1.27 %, although $S$ itself varies by its full mean value. Diffusion between the rear and the uniform front, together with lateral diffusion, holds the density nearly level. The second harmonic changes $\delta S$ at this period by a fraction of 2.4 × 10⁻⁵.

The bound covers other even patterns with $0\le S\le2\bar S$. In the model cell it gives $\delta S\le$ 0.175 cm/s, which lowers $J_0$ by at most 0.599 % to second order. Alternating stripes of equal width with $S=0$ and $S=2\bar S$ reach this value in the long-period limit. Without reference to the lifetime, the weaker bound is $\delta S/\bar S<$ 1.77 %.

For such patterns the correction to $J_0$ in this model cell is below one percent. The uniform formula can then be used with the area-averaged $S$ to that accuracy, under the premises of low injection, a field-free base and a uniform density at the depletion edge.